# Field-induced moment of a magnetic metal surface from spin-dependent screening

## The result

Let an insulator of relative permittivity $\varepsilon_r$ fill $z<0$ and a magnetic metal fill $z>0$. The insulator is non-magnetic. The metal is one plate of a capacitor, so its electron number can change. The field in the insulator is $E$, counted positive when it points towards the metal. It changes the spin moment per interface area by $\Delta M_s$, where

$$
\mu_0\,\Delta M_s=\alpha_s E,\qquad
\alpha_s=P_s\,\varepsilon_r\,\frac{\mu_B}{e c^2},
$$

$$
P_s=\frac{N_\uparrow-N_\downarrow}{N_\uparrow+N_\downarrow-2U N_\uparrow N_\downarrow}.
$$

Here $e>0$, and "up" denotes the spin channel whose moment lies along the bulk magnetization, the majority channel. $N_\sigma$ is the bulk density of states at the Fermi level per volume and energy. $U$ is the strength of the local exchange interaction, with interaction energy density $U n_\uparrow n_\downarrow$ in mean field. Each electron carries a spin moment $\mu_B$, which means $g=2$.

A half-metal that conducts in the majority channel has $N_\downarrow=0$, hence $P_s=1$ for any $U$. Across a vacuum gap its coefficient is

$$
\frac{\mu_B}{ec^2}=\frac{1}{ec^2}\,\frac{e\hbar}{2m}=\frac{\hbar}{2mc^2}
=6.440\times10^{-22}\ \mathrm{T\,m^2/V},
$$

or $6.440\times10^{-14}\ \mathrm{G\,cm^2/V}$. No property of the material is left in it. Across a dielectric the coefficient is larger by $\varepsilon_r$ if $E$ is the field inside the dielectric.

For carriers in both channels, the formula for $P_s$ is a local mean-field result and requires screening that is slow on the electronic length scale. For a half-metal, $P_s=1$ holds without that restriction, provided that the minority gap stays open at the interface. Both derivations take the spins to be collinear and neglect spin-orbit coupling, ion motion and chemical changes at the interface. They also leave out thermal spin fluctuations, so the half-metal value is a zero-temperature result. At finite temperature the number of magnons depends on the carrier density, and the moment per added electron acquires a material-dependent correction that grows with temperature.

## First derivation: the screening profile

**How much charge arrives.** In the insulator the displacement is $D=\varepsilon_0\varepsilon_rE$; deep in the metal it is zero. Gauss's law gives the free charge per area as the outgoing displacement minus the incoming one, $0-D=-D$. If $\delta n$ is the change of electron density, this charge is also $-e\int\delta n\,dz$, so

$$
\int_0^\infty\delta n\,dz=\frac{D}{e}=\frac{\varepsilon_0\varepsilon_rE}{e}.
$$

A field pointing into the metal therefore attracts electrons to the interface. The remaining question is how they divide between the spin channels.

**How the charge divides.** Let $\phi(z)$ be the electrostatic potential relative to the deep metal. If the densities vary slowly on the electronic length scale, each point can be treated as a piece of bulk metal. Equilibrium requires the same electrochemical potential everywhere and for both spins:

$$
\mu=\epsilon_\sigma(n_\sigma)+U n_{-\sigma}-e\phi .
$$

Here $\epsilon_\sigma$ is the band energy of the highest filled state, so $d\epsilon_\sigma/dn_\sigma=1/N_\sigma$. Since $\mu$ is fixed by the deep metal, a small change obeys

$$
0=\frac{\delta n_\sigma}{N_\sigma}+U\delta n_{-\sigma}-e\phi
\quad\Rightarrow\quad
\delta n_\sigma=N_\sigma\left(e\phi-U\delta n_{-\sigma}\right).
$$

Inserting the equation for $\delta n_\downarrow$ into that for $\delta n_\uparrow$ gives

$$
\delta n_\uparrow=N_\uparrow e\phi-UN_\uparrow N_\downarrow e\phi+U^2N_\uparrow N_\downarrow\,\delta n_\uparrow .
$$

Collecting $\delta n_\uparrow$, and exchanging the labels for the other spin, we obtain

$$
\delta n_\uparrow=\frac{N_\uparrow(1-UN_\downarrow)}{1-U^2N_\uparrow N_\downarrow}\,e\phi,\qquad
\delta n_\downarrow=\frac{N_\downarrow(1-UN_\uparrow)}{1-U^2N_\uparrow N_\downarrow}\,e\phi .
$$

In the difference $\delta m=\delta n_\uparrow-\delta n_\downarrow$ the two products $UN_\uparrow N_\downarrow$ cancel; in the sum they add:

$$
\delta m=\frac{N_\uparrow-N_\downarrow}{1-U^2N_\uparrow N_\downarrow}e\phi,\qquad
\delta n=K e\phi,\qquad
K=\frac{N_\uparrow+N_\downarrow-2UN_\uparrow N_\downarrow}{1-U^2N_\uparrow N_\downarrow}.
$$

Their ratio is $\delta m/\delta n=P_s$. An additional local potential that acts equally on both spins would be added to $e\phi$ in both expressions, and would cancel from this ratio.

**Why the denominator is positive.** Write $n_{\uparrow,\downarrow}=(n\pm m)/2$. The second derivative of the energy density with respect to $m$ at fixed $n$ has a band part $\frac14(1/N_\uparrow+1/N_\downarrow)$. Because $Un_\uparrow n_\downarrow=U(n^2-m^2)/4$, the interaction contributes $-U/2$. A stable, partly polarized state therefore needs

$$
\frac14\left(\frac1{N_\uparrow}+\frac1{N_\downarrow}-2U\right)>0 .
$$

Multiplication by $4N_\uparrow N_\downarrow$ gives the denominator of $P_s$. This condition is necessary but not sufficient. The decaying profile found below also needs $K>0$, which for a positive denominator means $U^2N_\uparrow N_\downarrow<1$. If $U$ is raised at fixed, unequal densities of states, this second limit is reached first, while $P_s$ is still finite.

**The profile and its integral.** With $\varepsilon_0$ as the background permittivity of the metal, Poisson's equation is

$$
\phi''=\frac{e\,\delta n}{\varepsilon_0}=\frac{e^2K}{\varepsilon_0}\phi=\frac{\phi}{\lambda^2},
\qquad \lambda^2=\frac{\varepsilon_0}{e^2K}.
$$

For $K>0$ the solution that vanishes at depth is $\phi=\phi_0e^{-z/\lambda}$. Just inside the metal the field is $-\phi'(0)=\phi_0/\lambda=D/\varepsilon_0$, so $\phi_0=D\lambda/\varepsilon_0$. The density change is then

$$
\delta n=Ke\phi=\frac{\varepsilon_0}{e\lambda^2}\,\frac{D\lambda}{\varepsilon_0}e^{-z/\lambda}
=\frac{D}{e\lambda}e^{-z/\lambda},
$$

whose integral is $D/e$, as Gauss's law demands. The induced moment decays over the same length, but its integral does not contain $\lambda$:

$$
\Delta M_s=\mu_B\int_0^\infty\delta m\,dz=\mu_BP_s\frac{D}{e}
=\mu_BP_s\frac{\varepsilon_0\varepsilon_rE}{e}.
$$

Multiplying by $\mu_0$ and using $\mu_0\varepsilon_0=1/c^2$ gives the stated $\alpha_s$.

### Three model metals

Take parabolic bands with the free-electron mass unless stated otherwise, a total density of $0.05\ \text{Å}^{-3}$ and a vacuum field of $0.1\ \mathrm{V/nm}$. The field brings $5.526\times10^{-3}$ electrons per $\mathrm{nm^2}$ to the surface. The parameters are round model values and describe no particular material.

For the half-metal, $U=170\ \mathrm{eV\,Å^3}$, $N_\uparrow=0.00955\ \mathrm{eV^{-1}Å^{-3}}$ and $N_\downarrow=0$. Every screening electron adds one $\mu_B$, and the moment is $5.526\times10^{-3}\ \mu_B/\mathrm{nm^2}$. On a surface cell of $0.09\ \mathrm{nm^2}$ this is about $5\times10^{-4}\ \mu_B$: the effect is small even at this substantial field.

For a partly polarized ferromagnet with $U=145\ \mathrm{eV\,Å^3}$, the densities of states are $N_\uparrow=0.00938$ and $N_\downarrow=0.00352\ \mathrm{eV^{-1}Å^{-3}}$. The formula gives

$$
P_s=\frac{0.00938-0.00352}{0.00938+0.00352-2(145)(0.00938)(0.00352)}\approx1.76 .
$$

The half-metal value is thus not an upper bound. The reason is visible in $\delta n_\downarrow$: here $UN_\uparrow\approx1.36$ exceeds one, so the added majority electrons raise the minority levels by more than the electrostatic potential lowers them. Per added electron, the majority channel gains $(1+P_s)/2\approx1.38$ and the minority channel loses $0.38$. In general, for $N_\downarrow>0$ and a positive denominator, $P_s>1$ is equivalent to $2UN_\uparrow N_\downarrow>2N_\downarrow$, that is, to $UN_\uparrow>1$. Leaving out the exchange response would have given $0.45$.

In the third metal the minority carriers have four times the electron mass, their band is raised by a fixed $4.3\ \mathrm{eV}$ relative to the majority band, in addition to the exchange interaction, and $U=20\ \mathrm{eV\,Å^3}$. Now $N_\downarrow=0.02822$ exceeds $N_\uparrow=0.00804\ \mathrm{eV^{-1}Å^{-3}}$, and $P_s=-0.74$. Accumulated electrons reduce the moment, although the bulk moment itself still points along the majority direction. In the local model the sign of the effect follows the densities of states at the Fermi level, not the total polarization.

The coefficients of the three metals, in the order half-metal, ferromagnet, heavy minority, are $6.44$, $11.36$ and $-4.78$ in units of $10^{-22}\ \mathrm{T\,m^2/V}$. They come from solving Poisson's equation with the full nonlinear local densities for both signs of the field and keeping the odd part. The tests required agreement with the linear formulas for $\alpha_s$ and $\lambda$ within $0.3\%$ of the formula values.

These calculations check the algebra and the linearization, but they share the local approximation. Its weakness is apparent in the half-metal, where $\lambda=0.76\ \text{Å}$ while the Fermi wavelength, $2\pi/(6\pi^2n)^{1/3}$, is about $4.4\ \text{Å}$. The densities do not vary slowly on the electronic scale. The second derivation shows what survives.

## Second derivation: the work of charging in a magnetic field

Apply a weak magnetic field $B$ along the magnetization, acting on the spins alone. Let $\nu$ electrons per area be transferred to the metal from a non-magnetic counter-electrode. The ground-state energy per area, $F(\nu,B)$, changes by

$$
dF=w\,d\nu-M\,dB ,
$$

where $M$ is the spin moment per area of the whole system and $w$ is the work per transferred electron. Equality of the mixed second derivatives of $F$ gives

$$
\left(\frac{\partial M}{\partial\nu}\right)_B=-\left(\frac{\partial w}{\partial B}\right)_\nu .
$$

The moment gained per screening electron can thus be found without a density profile: it is the rate at which a magnetic field lowers the cost of adding an electron. The counter-electrode does not contribute at $B=0$. Its two spin directions are equivalent, so its chemical potential is even in $B$ and its charging produces no moment.

**The general metal.** Evaluate the right-hand side at $\nu=0$, where there is no field in the insulator. The cost of adding an electron contains the bulk chemical potential $\bar\mu$, measured from the average electrostatic energy inside the metal, and that electrostatic energy itself, $-e\phi_{\rm in}$, measured from the insulator. Hence

$$
\frac{\partial M}{\partial\nu}=-\left(\frac{\partial\bar\mu}{\partial B}\right)_n+e\frac{\partial\phi_{\rm in}}{\partial B}.
$$

The second term describes a change of the interface dipole. In the local model the uncharged metal is uniform up to its surface and remains neutral at each point when $B$ is applied, so this term is zero.

For the first term, the bulk density is fixed by neutrality: $\delta n_\uparrow=-\delta n_\downarrow=\delta m/2$. The magnetic energy is $-\mu_BB$ for up and $+\mu_BB$ for down. Equilibrium in the two channels reads

$$
\frac{\delta m}{2N_\uparrow}-\frac{U\delta m}{2}-\mu_BB=\delta\bar\mu,\qquad
-\frac{\delta m}{2N_\downarrow}+\frac{U\delta m}{2}+\mu_BB=\delta\bar\mu .
$$

Adding the equations eliminates $B$ and $U$; subtracting them eliminates $\delta\bar\mu$:

$$
2\delta\bar\mu=\frac{\delta m}{2}\left(\frac1{N_\uparrow}-\frac1{N_\downarrow}\right),\qquad
2\mu_BB=\frac{\delta m}{2}\left(\frac1{N_\uparrow}+\frac1{N_\downarrow}-2U\right).
$$

Dividing the first by the second, and multiplying numerator and denominator by $N_\uparrow N_\downarrow$, we find

$$
\frac{\delta\bar\mu}{\mu_BB}
=\frac{N_\downarrow-N_\uparrow}{N_\uparrow+N_\downarrow-2UN_\uparrow N_\downarrow}=-P_s .
$$

Therefore $\partial M/\partial\nu=\mu_BP_s$. Since $\nu=D/e$, the moment is again $\Delta M_s=\mu_BP_sD/e$, and $\mu_0\varepsilon_0=1/c^2$ completes the result.

**The half-metal without the local approximation.** Without spin-orbit coupling, the numbers of up and down electrons in the metal and its insulator, $\mathcal N_\uparrow$ and $\mathcal N_\downarrow$, are conserved. The magnetic field adds the energy $-\mu_BB(\mathcal N_\uparrow-\mathcal N_\downarrow)$ and leaves the states themselves unchanged. Suppose that a minority gap, open at the interface as well as in the bulk, keeps $\mathcal N_\downarrow$ fixed when electrons are added. Each new electron then increases $\mathcal N_\uparrow$ by one, its cost is shifted by $-\mu_BB$, and

$$
\frac{\partial M}{\partial\nu}=\mu_B .
$$

Slow screening was not used, nor was the form of the interaction, provided that it conserves spin. The deep metal and its far face remain as they were, so the added moment belongs to the charged interface. The relation also holds for a finite charge, as long as the field does not bring minority states to the Fermi level. If the gap is in the majority channel instead, the same count gives $-\mu_B$.

## What each derivation assumes

The first derivation assumes local, linear mean-field response. In return it gives the depth over which the moment is spread, the separate response of each spin, and the condition $K>0$ for a decaying profile. The second assumes a reversible ground-state energy and gives an integrated moment without a profile. It reproduces the general formula when the bulk is treated in mean field and the magnetic change of the interface dipole is neglected. For the half-metal, conservation of spin and a fixed minority count replace both approximations.

A layered quantum model shows these differences. It has one orbital per layer and spin. The spin-dependent potentials of the uncharged layers are prescribed, not found self-consistently, and the occupations are thermally smeared with $k_BT=0.05\ \mathrm{eV}$, so the free energy takes the place of the ground-state energy in the second derivation. The linear response to charging is computed from all eigenstates, within mean field. For a half-metal beside an insulator with $\varepsilon_r=1.595$, the moment is $0.9998\ \mu_B$ per free screening electron, although the screening is abrupt. The filled minority band does polarize: in the first metal layer its occupation falls by $0.16$ per added electron, which is most of the sum given next. Summed over the interface, the minority occupation changes by $(1/\varepsilon_r-1)/2\approx-0.19$ per free screening electron. This is the minority half of the insulator's bound charge; the majority channel carries an equal half, so the two cancel in the moment.

The same calculation shows why $D$ enters. Divided by $\varepsilon_0E/e$ instead of $D/e$, the moment is $1.594\ \mu_B$, which matches $\varepsilon_r$. The bound charge of the non-magnetic insulator is shared by the two spins and cancels in the moment, while the free charge does not.

The condition on the interface gap matters. When a minority interface state is placed at the Fermi level, the moment changes from $+1.00$ to $-0.51\ \mu_B$ per free screening electron. The bulk is still half-metallic, but more of the screening charge now enters the minority channel than the majority channel.

For a metal with carriers in both channels, the local formula gives $P_s=-0.352$ in this model. With the full Coulomb interaction the computed value is $+0.197$, so even the sign differs. The nominal screening length is then only $0.26$ layers, outside the regime of the first derivation. By the thermodynamic identity, the difference of about $0.55\ \mu_B$ is the dipole term $e\,\partial\phi_{\rm in}/\partial B$; this term was inferred, not computed separately.

Weakening the Coulomb interaction lengthens the screening. At $8.1$ and $16.2$ layers, $P_s$ becomes $-0.317$ and $-0.335$. The deviation from the local formula roughly halves as the length doubles. Extrapolation on that basis gives $-0.354$, and the test required agreement with the local value within $0.02$. For a metal with abrupt screening, bulk densities of states are therefore not a safe basis for a prediction; the response of the actual interface has to be calculated.

Finally, the capacitor geometry matters for what is measured. An isolated film in a uniform field gains electrons at one face and loses equally many at the other. If the faces are equivalent, their linear moments are opposite and the film has no net induced moment, although each face has the coefficient derived here. The numerical output below gives the values for the three model metals and the layered interfaces.

## Computed values

```
mu_B/(e c^2) = 6.4404e-22 T m^2/V = 6.4404e-14 G cm^2/V
continuum: density 0.05 1/A^3, vacuum field 0.10 V/nm
screening electrons per area = 5.5263e-03 1/nm^2
ferromagnet: U = 145 eV A^3, minority mass 1 m_e, minority shift 0.0 eV
  bulk spin polarization (nu-nd)/n = 0.8997
  Nu = 0.00938, Nd = 0.00352 1/(eV A^3)
  P_s formula = 1.7641, numerical = 1.7641
  without exchange (Nu-Nd)/(Nu+Nd) = 0.4544
  screening length formula = 0.7125 A, numerical = 0.7125 A
  induced moment = 9.7490e-03 mu_B/nm^2
  alpha_s numerical = 1.1362e-21 T m^2/V
half-metal: U = 170 eV A^3, minority mass 1 m_e, minority shift 0.0 eV
  bulk spin polarization (nu-nd)/n = 1.0000
  Nu = 0.00955, Nd = 0.00000 1/(eV A^3)
  P_s formula = 1.0000, numerical = 1.0000
  without exchange (Nu-Nd)/(Nu+Nd) = 1.0000
  screening length formula = 0.7608 A, numerical = 0.7608 A
  induced moment = 5.5263e-03 mu_B/nm^2
  alpha_s numerical = 6.4404e-22 T m^2/V
heavy minority: U = 20 eV A^3, minority mass 4 m_e, minority shift 4.3 eV
  bulk spin polarization (nu-nd)/n = 0.1925
  Nu = 0.00804, Nd = 0.02822 1/(eV A^3)
  P_s formula = -0.7426, numerical = -0.7426
  without exchange (Nu-Nd)/(Nu+Nd) = -0.5568
  screening length formula = 0.4299 A, numerical = 0.4299 A
  induced moment = -4.1037e-03 mu_B/nm^2
  alpha_s numerical = -4.7824e-22 T m^2/V
layers: hopping 1.0, in-plane width 1.0, kT 0.05, U 1.0 eV
layer spacing 2.0 A, cell area 9.0 A^2, Coulomb step 40.21 eV
insulator eps_r from mean field = 1.5947
half-metal interface: moment/(D/e) = 0.99980 mu_B
  moment/(eps0 E/e) = 1.5944 mu_B
  largest minority change in a metal layer = 0.1644 per added electron
with minority interface state: moment/(D/e) = -0.5102 mu_B
two-channel layers: Nu = 0.1669, Nd = 0.2948 1/eV per cell
  local formula P_s = -0.3519
  Coulomb step 40.21 eV, local length 0.26 layers: P_s = 0.1966
  Coulomb step 0.04 eV, local length 8.09 layers: P_s = -0.3172
  Coulomb step 0.01 eV, local length 16.18 layers: P_s = -0.3354
  extrapolated to slow screening: P_s = -0.3536
```
